# Finite-field checks of Hartree–Fock shieldings: errors and choice of step: a program that tests the result

```python
"""GIAO-RHF shieldings of water: analytic CPHF (real PySCF integrals) versus
complex finite-field SCF with exact London integrals over s Gaussians.
Tests: integrals, time reversal, tensors, translation invariance, h^2 truncation,
Richardson, noise formula dM = z.Im(g), error envelope and optimal step.
Atomic units, shieldings in ppm."""
import numpy as np
from math import factorial, pi
from scipy.special import erf
from scipy.linalg import eigh
from scipy.constants import alpha, physical_constants as pc
from pyscf import gto

PPM = 1e6 * alpha**2
BOHR = pc['Bohr radius'][0] * 1e10
TESLA = pc['atomic unit of mag. flux density'][0]
ROH, ANG, LOBE, NOCC, TIGHT = 0.96, 104.5, 0.3, 5, 1e-11
OS, OP, HS = [200., 30., 6.5, 1.2, 0.33], [3.5, 0.7], [1.3, 0.23]
Z = np.array([8., 1., 1.])
EPS = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    EPS[i, j, k], EPS[i, k, j] = 1, -1

def system(shift):
    """Primitives: exponent a, Gaussian centre A, London centre G; contraction Cc."""
    r, t = ROH / BOHR, np.radians(ANG / 2)
    R = np.array([[0, 0, 0], [0, r*np.sin(t), r*np.cos(t)], [0, -r*np.sin(t), r*np.cos(t)]]) + shift
    a, A, G, cols = [], [], [], []
    for atom, exps in [(0, OS), (1, HS), (2, HS)]:
        for e in exps:
            cols.append([(len(a), 1.0)]); a.append(e); A.append(R[atom]); G.append(R[atom])
    for e in OP:
        c = 1 / np.sqrt(2 * (1 - np.exp(-2 * LOBE**2)))
        for ax in np.eye(3):
            cols.append([(len(a), c), (len(a) + 1, -c)])
            for s in (1, -1):
                a.append(e); A.append(R[0] + s * ax * LOBE / np.sqrt(e)); G.append(R[0])
    Cc = np.zeros((len(a), len(cols)))
    for j, col in enumerate(cols):
        for i, c in col:
            Cc[i, j] = c
    return R, np.array(a), np.array(A), np.array(G), Cc

def boys(nmax, t):
    small = abs(t) < 1
    ts, tb = t[small], t[~small]
    Fb = 0.5 * np.sqrt(pi) * erf(np.sqrt(tb)) / np.sqrt(tb)
    out = []
    for n in range(nmax + 1):
        F, s = np.empty_like(t), np.zeros_like(ts)
        for k in range(20, -1, -1):
            s = s * (-ts) + 1.0 / (factorial(k) * (2*n + 2*k + 1))
        F[small], F[~small] = s, Fb
        out.append(F)
        if n < nmax:
            Fb = ((2*n + 1) * Fb - np.exp(-tb)) / (2 * tb)
    return out

def c4(X, C):
    for _ in range(4):
        X = np.tensordot(X, C, axes=(0, 0))
    return X
jk = lambda g: g - 0.5 * g.transpose(0, 3, 2, 1)
gmat = lambda W, D: (W.reshape(D.size, D.size) @ D.T.ravel()).reshape(D.shape)
moment = lambda I, D: PPM * np.einsum('kbmn,nm->kb', I['N'], D).real

def mirror(I):
    """Integrals at -B: S, h, W are time-even (X*), the dipole operator is time-odd (-N*)."""
    return {k: (-v.conj() if k == 'N' else v.conj()) for k, v in I.items()}

def london(B, sys):
    """Exact finite-field integrals over London s Gaussians (N without alpha^2)."""
    R, a, A, G, Cc = sys
    n = len(a)
    ai, aj = a[:, None, None], a[None, :, None]
    Ai, Aj, Gi, Gj = A[:, None], A[None], G[:, None], G[None]
    p3 = ai + aj; p = p3[..., 0]; ab = np.outer(a, a)
    P = (ai * Ai + aj * Aj) / p3
    k = 0.5 * np.cross(B, Gi - Gj)
    Pt = P + 1j * k / (2 * p3)
    K = (4 * ab / pi**2)**0.75 * np.exp(-ab / p * ((Ai - Aj)**2).sum(-1)
                                        + 1j * (k * P).sum(-1) - (k * k).sum(-1) / (4 * p))
    S = K * (pi / p)**1.5
    U0 = -2j * ai * (Pt - Ai) + 0.5 * np.cross(B, Pt - Gi)
    V0 = 2j * aj * (Pt - Aj) + 0.5 * np.cross(B, Pt - Gj)
    h = 0.5 * S * ((U0 * V0).sum(-1) + (12 * ab + B @ B / 2) / (2 * p))
    c = K * 2 * pi / p
    N = []
    for Rk, Zk in zip(R, Z):
        d = Pt - Rk
        F0, F1, F2 = boys(2, p * (d * d).sum(-1))
        h = h - Zk * c * F0
        E = (2 * p * c * F1)[..., None] * d
        vK = 2j * aj * (Rk - Aj) + 0.5 * np.cross(B, Rk - Gj)
        WB = (c * 2 * p * (d @ B) * (F1 - F2))[..., None] * d + (c * F1)[..., None] * B
        N.append((np.cross(E, vK) + 0.5 * ((c * F0)[..., None] * B - WB)).transpose(2, 0, 1))
    q, Q, Kf = p.ravel(), Pt.reshape(-1, 3), K.ravel()
    qq, qs = np.outer(q, q), q[:, None] + q[None]
    d2 = ((Q[:, None] - Q[None])**2).sum(-1)
    g = 2 * pi**2.5 / (qq * np.sqrt(qs)) * np.outer(Kf, Kf) * boys(0, qq / qs * d2)[0]
    return dict(S=Cc.T @ S @ Cc, h=Cc.T @ h @ Cc, W=jk(c4(g.reshape(n, n, n, n), Cc)),
                N=Cc.T @ np.array(N[:2]) @ Cc)

def scf(I, D, tau):
    """Damped Roothaan iteration, stopped as soon as ||F_vo||_F < tau."""
    Fu = I['h'] + gmat(I['W'], D)
    for it in range(3000):
        e, C = eigh(Fu, I['S'])
        Co, Cv = C[:, :NOCC], C[:, NOCC:]
        D = 2 * Co @ Co.conj().T
        F = I['h'] + gmat(I['W'], D)
        g = Cv.conj().T @ F @ Co
        if np.linalg.norm(g) < tau:
            return D, C, e, g
        Fu = 0.7 * F + 0.3 * Fu
    raise RuntimeError("SCF not converged")

def analytic(sys):
    """GIAO-CPHF from real integrals; (r-A)s = p/(2 sqrt a), grad s = -sqrt(a) p."""
    R, a, A, G, Cc = sys
    n = len(a); sa = np.sqrt(a)
    atoms = [['X%d' % (i + 1), tuple(float(x) for x in A[i % n])] for i in range(2 * n)]
    bas = {'X%d' % (i + 1): [[1 if i < n else 0, [float(a[i % n]), 1.0]]] for i in range(2 * n)}
    mol = gto.M(atom=atoms, basis=bas, unit='Bohr', verbose=0)
    one = np.eye(4 * n)
    Cs = one[:, 3*n:]
    Cp = np.array([one[:, c:3*n:3] for c in range(3)])
    Cr, Cg = Cs[None] * A.T[:, None, :] + Cp / (2 * sa), -Cp * sa
    CrT = Cr.transpose(0, 2, 1)
    Sf, hf = mol.intor('int1e_ovlp'), mol.intor('int1e_kin')
    assert abs(CrT @ Sf @ Cs - Cs.T @ mol.intor('int1e_r') @ Cs).max() < 1e-11
    T = 0.5j * np.einsum('acd,mnc->admn', EPS, G[:, None] - G[None])
    N0, N1 = [], []
    for Rk, Zk in zip(R, Z):
        with mol.with_rinv_origin(Rk):
            hf = hf - Zk * mol.intor('int1e_rinv')
            ip = mol.intor('int1e_iprinv', comp=3)
        E = ip + ip.transpose(0, 2, 1)                 # matrix of r_K / r_K^3
        curl = -1j * np.einsum('bij,ijxn->bxn', EPS, E[:, None] @ Cg[None])
        Q = Cs.T @ E[:, None] @ (Cr - Cs[None] * G.T[:, None, :])[None]
        dia = 0.5 * (np.einsum('ab,mn->abmn', np.eye(3), np.einsum('iimn->mn', Q)) - Q)
        N0.append(Cs.T @ curl)
        N1.append(np.einsum('admn,dbmn->abmn', T, CrT[:, None] @ curl[None]) + dia)
    S1 = np.einsum('admn,dmn->amn', T, CrT @ Sf @ Cs)
    # (r-G) x p on an s Gaussian centred at A is (A-G) x p
    h1 = np.einsum('admn,dmn->amn', T, CrT @ hf @ Cs) \
        - 0.5j * np.einsum('acd,nc,dmn->amn', EPS, A - G, Cs.T @ Sf @ Cg)
    gs = mol.intor('int2e', shls_slice=(n, 2*n) * 4).reshape(n, n, n, n)
    gp = mol.intor('int2e', shls_slice=(0, n) + (n, 2*n) * 3).reshape(n, 3, n, n, n)
    gr = A.T[:, :, None, None, None] * gs + gp.transpose(1, 0, 2, 3, 4) / (2 * sa)[:, None, None, None]
    g1 = np.einsum('admn,dmnls->amnls', T, gr)
    g1 = g1 + g1.transpose(0, 3, 4, 1, 2)
    g0 = c4(gs, Cc)
    I0 = dict(S=Cc.T @ Cs.T @ Sf @ Cs @ Cc, h=Cc.T @ Cs.T @ hf @ Cs @ Cc, W=jk(g0),
              N=Cc.T @ np.array(N0[:2]) @ Cc)
    I1 = dict(S=Cc.T @ S1 @ Cc, h=Cc.T @ h1 @ Cc, W=np.array([jk(c4(x, Cc)) for x in g1]),
              N=(Cc.T @ np.array(N1[:2]) @ Cc).transpose(1, 0, 2, 3, 4))
    D0, C, e, _ = scf(I0, 0 * I0['S'], TIGHT)
    Co, Cv = C[:, :NOCC], C[:, NOCC:]
    gm = c4(g0, C); o, v = slice(0, NOCC), slice(NOCC, None); m = Cv.shape[1] * NOCC
    H = np.diag((e[v, None] - e[None, o]).ravel()) + (
        np.einsum('ajbi->aibj', gm[v, o, v, o]) - np.einsum('abij->aibj', gm[v, v, o, o])).reshape(m, m)
    s0, s1 = np.zeros((2, 3, 3)), np.zeros((2, 3, 3))
    for x in range(3):
        Doo = -2 * Co @ (Co.T @ I1['S'][x] @ Co) @ Co.T
        F1 = I1['h'][x] + gmat(I1['W'][x], D0) + gmat(I0['W'], Doo)
        rhs = (Cv.T @ F1 @ Co - (Cv.T @ I1['S'][x] @ Co) * e[o]).imag
        X = Cv @ np.linalg.solve(H, -rhs.ravel()).reshape(-1, NOCC) @ Co.T
        s0[:, x] = moment({'N': I1['N'][x]}, D0)
        s1[:, x] = moment(I0, Doo + 2j * (X - X.T))
    return I0, I1, D0, Co, Cv, e, H, s0, s1

def central(I, h, D0, tau):
    J = mirror(I)                                      # integrals at -B
    return (moment(I, scf(I, D0, tau)[0]) - moment(J, scf(J, D0, tau)[0])) / (2 * h)

# Boys functions against Gauss-Legendre quadrature
xg, wg = np.polynomial.legendre.leggauss(60); xg, wg = (xg + 1) / 2, wg / 2
tt = np.array([0.7 + 0.3j, 1.1 - 0.2j, 3 - 2j, -2 + 1j, 30 + 1j])
for n_, Fn in enumerate(boys(2, tt)):
    assert abs(Fn - (wg * xg**(2*n_) * np.exp(-np.outer(tt, xg**2))).sum(1)).max() < 1e-13

sys0 = system(np.zeros(3)); ex = np.eye(3)
I0, I1, D0, Co0, Cv0, e0, H, s0, s1 = analytic(sys0)
sig = s0 + s1
R = sys0[0]
Enuc = sum(Z[i]*Z[j] / np.linalg.norm(R[i] - R[j]) for i in range(3) for j in range(i))
Etot = Enuc + np.sum(D0 * (I0['h'] + 0.5 * gmat(I0['W'], D0)))
hmin = np.linalg.eigvalsh(H)[0]; assert hmin > 0
print(f"r(OH) = {ROH} A = {ROH/BOHR:.5f} bohr, angle {ANG} deg, x out of plane, z C2 axis")
print(f"exponents (bohr^-2): O s {OS}, O lobe-p {OP}, H s {HS}")
print(f"lobe shift {LOBE}/sqrt(a); {len(sys0[1])} primitives, {len(D0)} functions; tight tau {TIGHT:g} Eh")
print(f"alpha^2 = {PPM:.6f} ppm; 1 au of B = {TESLA:.6e} T")
print(f"E(RHF) = {Etot:.8f} Eh; gap = {e0[NOCC]-e0[NOCC-1]:.5f} Eh; min eig H- = {hmin:.5f} Eh")

# integrals: zero order, first derivatives, time reversal, hermiticity
u, hs = np.array([0.3, -0.5, 0.8]), 1e-4
L0, Lp, Lm = london(0 * u, sys0), london(hs * u, sys0), london(-hs * u, sys0)
Lrev = mirror(Lp)
for key in 'ShWN':
    d0 = abs(L0[key] - I0[key]).max()
    d1 = abs((Lp[key] - Lm[key]) / (2 * hs) - np.tensordot(u, I1[key], axes=(0, 0))).max()
    print(f"integrals {key}: max dev zero order {d0:.1e} au, first derivative {d1:.1e} au")
    assert d0 < 1e-10
    assert d1 < 1e-6
    assert abs(Lm[key] - Lrev[key]).max() < 1e-11
big = london(0.5 * u, sys0)
for key in 'ShN':
    assert abs(big[key] - np.swapaxes(big[key], -1, -2).conj()).max() < 1e-10
assert abs(moment(L0, scf(L0, D0, TIGHT)[0])).max() < 1e-8
Mplus, Mminus = moment(Lp, scf(Lp, D0, TIGHT)[0]), moment(Lm, scf(Lm, D0, TIGHT)[0])
odd = abs(Mplus + Mminus).max(); assert odd < 1e-7 and abs(Mplus).max() > 1e-3
print(f"B = 1e-4*(0.3,-0.5,0.8) au: max|M| = {abs(Mplus).max():.4e}, max|M(B)+M(-B)| = {odd:.1e} ppm au")

# full tensors: solve Delta(h) = sigma + c3 h^2 + c5 h^4 at three steps
steps = np.array([0.01, 0.02, 0.04])
Dl = np.array([[central(london(h * ex[x], sys0), h, D0, TIGHT) for x in range(3)] for h in steps])
fit = np.linalg.solve(np.vander(steps**2, 3, increasing=True), Dl.reshape(3, -1)).reshape(Dl.shape)
ff = fit[0].transpose(1, 0, 2)
for k, nm in enumerate('OH'):
    for x in range(3):
        print(f"sigma({nm}) B={'xyz'[x]} ppm, analytic " + " ".join(f"{y:11.5f}" for y in sig[k, x])
              + " | FF " + " ".join(f"{y:11.5f}" for y in ff[k, x]))
    print(f"iso({nm}) ppm: TrD0N1 {np.trace(s0[k])/3:.5f}, TrD1N0 {np.trace(s1[k])/3:.5f}, "
          f"total {np.trace(sig[k])/3:.5f}")
dev = abs(ff - sig).max(); assert dev < 5e-5
print(f"max |FF - analytic| = {dev:.1e} ppm")
sys1 = system(np.array([1., -2., 3.])); r1 = analytic(sys1)
dA = abs(r1[7] + r1[8] - sig).max()
dF = abs(central(london(0.01 * ex[0], sys1), 0.01, r1[2], TIGHT) - Dl[0, 0]).max()
assert dA < 1e-6 and dF < 1e-5
print(f"shift (1,-2,3) bohr: change analytic {dA:.1e} ppm, FF {dF:.1e} ppm")

# truncation for sigma_xx(O)
s, c3, c5, d = sig[0, 0, 0], fit[1, 0, 0, 0], fit[2, 0, 0, 0], Dl[:, 0, 0, 0]
print(f"sigma_xx(O) = {s:.6f} ppm = {s0[0,0,0]:.6f} + ({s1[0,0,0]:.6f})")
for h, y in zip(steps, d):
    print(f"h = {h} au ({h*TESLA:.0f} T): Delta = {y:.6f} ppm, error {y-s:.4e} ppm")
ratio, rich = (d[1] - s) / (d[0] - s), (4 * d[1] - d[2]) / 3 - s
print(f"c3 = {c3:.4f} ppm/au^2, c5 = {c5:.1f} ppm/au^4, error ratio = {ratio:.4f}")
print(f"Richardson h=0.02: error {rich:.3e} ppm, -4 c5 h^4 = {-4*c5*0.02**4:.3e} ppm")
assert abs(ratio - 4) < 0.05
assert abs(rich + 4*c5*0.02**4) < 0.05 * abs(rich) + 1e-5

# noise formula
z = 4 * PPM * np.linalg.solve(H, (Cv0.T @ I0['N'][0, 0] @ Co0).imag.ravel()); zn = np.linalg.norm(z)
I = london(1e-3 * ex[0], sys0); J = mirror(I)
D, C, _, g = scf(I, D0, 1e-5)
dM = moment(I, D)[0, 0] - moment(I, scf(I, D0, TIGHT)[0])[0, 0]
g0 = Cv0.T @ I['S'] @ C[:, NOCC:] @ g @ C[:, :NOCC].conj().T @ I['S'] @ Co0
pred, gn = z @ g0.imag.ravel(), np.linalg.norm(g)
print(f"||z|| = {zn:.2f} ppm au/Eh; h=1e-3 au, tau=1e-5 Eh: ||g|| = {gn:.3e} Eh")
print(f"dM = {dM:.4e}, z.Im g = {pred:.4e}, bound ||z|| ||g|| = {zn*gn:.4e} ppm au")
assert abs(dM - pred) < 0.02 * abs(pred) + 1e-3 * zn * gn
assert abs(moment(I, D)[0, 0] + moment(J, scf(J, D0, 1e-5)[0])[0, 0]) < 1e-7

# optimal step and scan
for t in (1e-5, 1e-6, 1e-7, 1e-8, 1e-9):
    h1, h2 = (zn*t / (2*abs(c3)))**(1/3), (3*zn*t / (32*abs(c5)))**0.2
    print(f"tau {t:g} Eh: h* {h1:.3e} au, err {3*abs(c3)*h1**2:.2e} ppm; "
          f"Richardson h {h2:.3e} au, err {20*abs(c5)*h2**4:.2e} ppm")
tau = 1e-7; eps = zn * tau; hopt = (eps / (2 * abs(c3)))**(1/3)
print(f"scan: tau = {tau:g} Eh, eps = {eps:.4e} ppm au, h* = {hopt:.4e} au = {hopt*TESLA:.0f} T")
kap = 1j * np.linalg.solve(H, np.sign(c3) * tau * z / zn).reshape(-1, NOCC)

def worst(I, kappa):
    """Rotate converged orbitals so that the residual has norm tau along z."""
    _, C, _, _ = scf(I, D0, TIGHT); S = I['S']; Co, Cv = C[:, :NOCC], C[:, NOCC:]
    X = Cv.conj().T @ S @ Cv0 @ kappa @ Co0.T @ S @ Co
    Co2, Cv2 = Co + Cv @ X, Cv - Co @ X.conj().T       # orthonormal to O(tau^2)
    D = 2 * Co2 @ Co2.conj().T
    return moment(I, D)[0, 0], np.linalg.norm(Cv2.conj().T @ (I['h'] + gmat(I['W'], D)) @ Co2)

print("h/au, trunc, noise bound, envelope, worst-case run, ordinary run (ppm)")
errs = []
for k in range(-4, 5):
    h = hopt * 2**(k / 2); I = london(h * ex[0], sys0)
    (Mp, gp_), (Mm, _) = worst(I, kap), worst(mirror(I), kap.conj())
    ew, eo = abs((Mp - Mm) / (2*h) - s), central(I, h, D0, tau)[0, 0] - s
    env = abs(c3) * h*h + eps / h; errs.append(ew)
    print(f"{h:.3e} {abs(c3)*h*h:.3e} {eps/h:.3e} {env:.3e} {ew:.3e} {eo:+.3e}")
    assert abs(gp_ / tau - 1) < 0.03
    assert abs(ew / env - 1) < 0.05
    assert abs(eo) < 1.05 * env
y = np.log(errs[3:6]); hfit = hopt * 2**(0.25 * (y[0] - y[2]) / (y[0] - 2*y[1] + y[2]))
print(f"scan minimum (parabola in log h) {hfit:.4e} au; 3|c3|h*^2 = {3*abs(c3)*hopt**2:.4e} ppm")
assert np.argmin(errs) == 4 and abs(hfit / hopt - 1) < 0.05
assert abs(errs[4] / (3 * abs(c3) * hopt**2) - 1) < 0.02
eo = central(london(1e-5 * ex[0], sys0), 1e-5, D0, tau)[0, 0] - s
print(f"too small step h=1e-5 au: error {eo:+.3e} ppm, bound {eps/1e-5:.3e} ppm")
assert abs(eo) < 1.05 * eps / 1e-5
print("ALL CHECKS PASSED")
```

It prints:

```
r(OH) = 0.96 A = 1.81414 bohr, angle 104.5 deg, x out of plane, z C2 axis
exponents (bohr^-2): O s [200.0, 30.0, 6.5, 1.2, 0.33], O lobe-p [3.5, 0.7], H s [1.3, 0.23]
lobe shift 0.3/sqrt(a); 21 primitives, 15 functions; tight tau 1e-11 Eh
alpha^2 = 53.251354 ppm; 1 au of B = 2.350518e+05 T
E(RHF) = -75.01708184 Eh; gap = 0.77881 Eh; min eig H- = 0.28543 Eh
integrals S: max dev zero order 7.2e-16 au, first derivative 1.6e-09 au
integrals h: max dev zero order 5.8e-13 au, first derivative 7.1e-09 au
integrals W: max dev zero order 3.5e-13 au, first derivative 7.0e-10 au
integrals N: max dev zero order 6.2e-13 au, first derivative 6.2e-10 au
B = 1e-4*(0.3,-0.5,0.8) au: max|M| = 2.7863e-02, max|M(B)+M(-B)| = 0.0e+00 ppm au
sigma(O) B=x ppm, analytic   315.93256     0.00000    -0.00000 | FF   315.93256    -0.00000    -0.00000
sigma(O) B=y ppm, analytic     0.00000   318.74032    -0.00000 | FF    -0.00000   318.74032     0.00000
sigma(O) B=z ppm, analytic     0.00000     0.00000   348.28702 | FF     0.00000     0.00000   348.28702
iso(O) ppm: TrD0N1 367.26072, TrD1N0 -39.60742, total 327.65330
sigma(H) B=x ppm, analytic    28.22849    -0.00000     0.00000 | FF    28.22849    -0.00000     0.00000
sigma(H) B=y ppm, analytic    -0.00000    40.26697     0.99758 | FF     0.00000    40.26697     0.99758
sigma(H) B=z ppm, analytic    -0.00000     7.80413    32.19192 | FF    -0.00000     7.80413    32.19192
iso(H) ppm: TrD0N1 29.53423, TrD1N0 4.02823, total 33.56246
max |FF - analytic| = 1.7e-06 ppm
shift (1,-2,3) bohr: change analytic 9.5e-09 ppm, FF 4.3e-08 ppm
sigma_xx(O) = 315.932556 ppm = 343.785631 + (-27.853075)
h = 0.01 au (2351 T): Delta = 315.865197 ppm, error -6.7359e-02 ppm
h = 0.02 au (4701 T): Delta = 315.663018 ppm, error -2.6954e-01 ppm
h = 0.04 au (9402 T): Delta = 314.852830 ppm, error -1.0797e+00 ppm
c3 = -673.5224 ppm/au^2, c5 = -817.0 ppm/au^4, error ratio = 4.0015
Richardson h=0.02: error 5.238e-04 ppm, -4 c5 h^4 = 5.229e-04 ppm
||z|| = 1178.86 ppm au/Eh; h=1e-3 au, tau=1e-5 Eh: ||g|| = 8.099e-06 Eh
dM = 7.9936e-03, z.Im g = 7.9936e-03, bound ||z|| ||g|| = 9.5477e-03 ppm au
tau 1e-05 Eh: h* 2.061e-02 au, err 8.58e-01 ppm; Richardson h 6.703e-02 au, err 3.30e-01 ppm
tau 1e-06 Eh: h* 9.565e-03 au, err 1.85e-01 ppm; Richardson h 4.229e-02 au, err 5.23e-02 ppm
tau 1e-07 Eh: h* 4.440e-03 au, err 3.98e-02 ppm; Richardson h 2.668e-02 au, err 8.28e-03 ppm
tau 1e-08 Eh: h* 2.061e-03 au, err 8.58e-03 ppm; Richardson h 1.684e-02 au, err 1.31e-03 ppm
tau 1e-09 Eh: h* 9.565e-04 au, err 1.85e-03 ppm; Richardson h 1.062e-02 au, err 2.08e-04 ppm
scan: tau = 1e-07 Eh, eps = 1.1789e-04 ppm au, h* = 4.4398e-03 au = 1044 T
h/au, trunc, noise bound, envelope, worst-case run, ordinary run (ppm)
1.110e-03 8.298e-04 1.062e-01 1.070e-01 1.070e-01 +7.496e-02
1.570e-03 1.660e-03 7.510e-02 7.676e-02 7.675e-02 +4.801e-02
2.220e-03 3.319e-03 5.310e-02 5.642e-02 5.642e-02 +4.635e-02
3.139e-03 6.638e-03 3.755e-02 4.419e-02 4.419e-02 +2.591e-02
4.440e-03 1.328e-02 2.655e-02 3.983e-02 3.983e-02 +8.060e-03
6.279e-03 2.655e-02 1.878e-02 4.533e-02 4.533e-02 -1.257e-02
8.880e-03 5.310e-02 1.328e-02 6.638e-02 6.638e-02 -4.394e-02
1.256e-02 1.062e-01 9.388e-03 1.156e-01 1.156e-01 -9.705e-02
1.776e-02 2.124e-01 6.638e-03 2.191e-01 2.191e-01 -2.065e-01
scan minimum (parabola in log h) 4.3564e-03 au; 3|c3|h*^2 = 3.9828e-02 ppm
too small step h=1e-5 au: error +7.994e+00 ppm, bound 1.179e+01 ppm
ALL CHECKS PASSED
```
